\section*{The DMPK equation and its conductance moments, derived from thin slices, part 2}

A wire with random impurities is grown slice by slice to find the mean and variance of its conductance over impurity positions. Electrons do not interact and stay phase-coherent along the whole wire. The wire has $N$ channels, length $L$, mean free path $l$ and dimensionless length $s=L/l$. Its transmission eigenvalues $T_n$ give the conductance $T=\sum_nT_n$ in units of $2e^2/h$; $R_n=1-T_n$ and $\lambda_n=R_n/T_n$. The symmetry index is $\beta=1$ with time-reversal symmetry and no spin-orbit scattering, $\beta=2$ when a magnetic field breaks that symmetry, and $\beta=4$ with time-reversal symmetry and strong spin-orbit scattering ($N$ then counts Kramers pairs).

Each slice is added at the left end. Its reflection matrix for waves arriving from the wire is $\rho$, and its transmission matrix from right to left is $t_s'=W\sqrt{1-\rho^\dagger\rho}$, with $W$ unitary. The wire's reflection matrix for waves arriving from the slice is $r=uDv$ (singular value decomposition). Slices are isotropic: the law of $\rho$ is unchanged by $\rho\to v\rho u$ for all $u,v$ allowed by the symmetry. The matrix $x=v\rho u$ therefore has the law of $\rho$. For a slice of length $\delta s$,
\begin{equation}
c=\frac{2}{\beta N+2-\beta},\qquad
\langle|x_{nn}|^2\rangle=c\,\delta s,\qquad
\langle|x_{nm}|^2\rangle=\frac{\beta c}{2}\,\delta s\quad(n\ne m).
\label{moments}
\end{equation}

Averages obey $d\langle f\rangle/ds=\langle\mathcal Lf\rangle$, starting from all $T_n=1$ at $s=0$. The operator $\mathcal L$ contains the diffusion $b_n=cT_n^2R_n$ and the drift
\begin{equation}
a_n=-T_n+cT_n\Bigl[1-T_n+\frac\beta2\sum_{m\ne n}\frac{T_n+T_m-2T_nT_m}{T_n-T_m}\Bigr].
\label{drift}
\end{equation}
In the variables $\lambda_n$ (the DMPK form), the coefficient of the second derivative is $c\lambda_n(1+\lambda_n)$ and that of the first is
\begin{align}
&(1+\lambda_n)\Bigl[1-\frac{\beta c}{2}(N-1)\Bigr]-c\lambda_n+2c\lambda_n
+\beta c\sum_{m\ne n}\frac{\lambda_n(1+\lambda_n)}{\lambda_n-\lambda_m}\nonumber\\
&\qquad=c\Bigl[1+2\lambda_n+\beta\sum_{m\ne n}\frac{\lambda_n(1+\lambda_n)}{\lambda_n-\lambda_m}\Bigr].
\label{lambdadrift}
\end{align}

The power sums $T_k=\sum_nT_n^k$, with $T_1=T$, satisfy at finite $N$
\begin{align}
\mathcal LT&=-\frac c2\bigl[\beta T^2+(2-\beta)T_2\bigr],\label{L1}\\
\mathcal LT_2&=c\bigl[\beta(T^2-2TT_2)+(2-\beta)(T_2-2T_3)\bigr],\label{L2}\\
\mathcal LT_3&=\frac{3c}{2}\bigl[\beta(2TT_2-2TT_3-T_2^2)+(2-\beta)(2T_3-3T_4)\bigr].\label{L3}
\end{align}
\begin{equation}
\mathcal L(T_kT_j)=T_k\mathcal LT_j+T_j\mathcal LT_k+2ckj(T_{k+j}-T_{k+j+1}).
\label{product}
\end{equation}
This hierarchy does not close at finite $N$.

\subsection{Closing the hierarchy for many channels}

Let $N\to\infty$ at fixed $s$. The power sums are of order $N$ and $c$ is of order $1/N$. By (\ref{product}), noise feeds the covariance of two power sums at a rate of order one. The drift, linearized about the mean, changes fluctuations at a rate of order one. Fluctuations start from zero, so covariances are of order one. Third cumulants are fed by the variation of the noise strength and by the curvature of the drift, both a factor $1/N$ smaller.

This is power counting. It can be compared with a calculation that assumes no factorization. The $j$th derivative of $\langle f\rangle$ at $s=0$ is $\mathcal L^jf$ evaluated at $T_n=1$, where every power sum equals $N$. With rational arithmetic this gives exact Taylor coefficients at finite $N$. At $N=10^{12}$, through order $s^7$ and for all three $\beta$, the largest coefficient of the third cumulant of $T$ is $8.0\times10^{-9}$. That of the covariance of $T$ and $T_2$ is about 2518, tiny compared with $N$. Both agree with the counting.

Put $\langle T_k\rangle=Nt_k$ at leading order. Averages of products then factorize, and $c\to2/(\beta N)$. Equations (\ref{L1})--(\ref{L3}) become
\begin{align}
t_1'&=-t_1^2,\\
t_2'&=2t_1^2-4t_1t_2,\\
t_3'&=6t_1t_2-6t_1t_3-3t_2^2,
\end{align}
with $t_k(0)=1$. The index $\beta$ has dropped out. Let $x=1+s$; from here on $x$ no longer denotes a matrix. The first equation gives $t_1=1/x$. Multiplying the second by $x^4$ gives
\begin{equation}
(x^4t_2)'=2x^2,\qquad t_2=\frac{2}{3x}+\frac1{3x^4}.
\end{equation}
Multiplying the third by $x^6$ and inserting $t_2=(2x^3+1)/(3x^4)$ gives
\begin{align}
(x^6t_3)'&=(4x^4+2x)-\Bigl(\frac43x^4+\frac43x+\frac1{3x^2}\Bigr)\nonumber\\
&=\frac83x^4+\frac23x-\frac1{3x^2}.
\end{align}
Integration gives $x^6t_3=\frac8{15}x^5+\frac13x^2+\frac1{3x}+C$. The condition $t_3=1$ at $x=1$ requires $C=-\frac15$, so
\begin{equation}
t_3=\frac8{15x}+\frac1{3x^4}-\frac1{5x^6}+\frac1{3x^7}.
\end{equation}

\subsection{Mean conductance}

The leading mean is
\begin{equation}
Nt_1=\frac N{1+s},\qquad \frac1{Nt_1}=\frac sN+\frac1N .
\end{equation}
The resistance is a bulk part proportional to length plus a contact part $1/N$. For $s\gg1$ this is Ohm's law.

For the next order write $\langle T\rangle=Nt_1+g_1+O(1/N)$. The variance is of order one, so $\langle T^2\rangle=N^2t_1^2+2Nt_1g_1+O(1)$. The prefactor must also be expanded:
\begin{equation}
\frac c2=\frac1{\beta N}\Bigl[1-\frac{2-\beta}{\beta N}+\dots\Bigr].
\end{equation}
The terms of order one in the average of (\ref{L1}) are
\begin{equation}
g_1'=-2t_1g_1+\frac{2-\beta}{\beta}(t_1^2-t_2).
\end{equation}
The source term with $t_1^2$ comes from the prefactor, the one with $t_2$ from $T_2$. Multiply by $x^2$:
\begin{equation}
(x^2g_1)'=\frac{2-\beta}{\beta}\Bigl(1-\frac{2x}3-\frac1{3x^2}\Bigr).
\end{equation}
With $g_1=0$ at $x=1$, integration gives
\begin{equation}
x^2g_1=\frac{2-\beta}{\beta}\Bigl(x-\frac{x^2}3+\frac1{3x}-1\Bigr)
=-\frac{2-\beta}{3\beta}\,\frac{(x-1)^3}{x}.
\end{equation}
Therefore
\begin{equation}
\langle T\rangle=\frac N{1+s}-\frac{2-\beta}{3\beta}\Bigl(\frac s{1+s}\Bigr)^3+O(1/N).
\label{mean}
\end{equation}

In a long diffusive wire the correction tends to $-1/3$ for $\beta=1$, to $0$ for $\beta=2$ and to $+1/6$ for $\beta=4$. The value $-1/3$ thus belongs to $\beta=1$ alone among the three classes. The factor $2-\beta$ traces back to (\ref{moments}): the ratio of diagonal to off-diagonal mean squares is $2/\beta$. For $\beta=1$ the slice reflects a wave into its time-reversed partner with twice the probability of any other channel. For $\beta=2$ the two probabilities are equal.

Within the isotropic model the correction is measured from $N/(1+s)$, not from $N/s$. These differ by $-N/[s(1+s)]$, which exceeds $1/3$ in size unless $s(1+s)>3N$. Fitting $N/s$ to a shorter wire would mistake contact resistance for a quantum effect.

\subsection{Variance}

Let $v={\rm Var}\,T$. From (\ref{product}) with $k=j=1$,
\begin{equation}
v'=\langle\mathcal LT^2\rangle-2\langle T\rangle\langle\mathcal LT\rangle
=2\,{\rm cov}(T,\mathcal LT)+2c\langle T_2-T_3\rangle .
\end{equation}
By (\ref{L1}), the covariance needs ${\rm cov}(T,T^2)=2\langle T\rangle v+\kappa_3$, with $\kappa_3$ the third cumulant, and ${\rm cov}(T,T_2)$. After multiplication by $c$, both $\kappa_3$ and ${\rm cov}(T,T_2)$ are negligible. The remaining terms give
\begin{equation}
v'=-4t_1v+\frac4\beta(t_2-t_3).
\label{veq}
\end{equation}
In the difference $t_2-t_3$ the terms $1/(3x^4)$ cancel:
\begin{equation}
t_2-t_3=\frac2{15x}+\frac1{5x^6}-\frac1{3x^7}.
\end{equation}
Multiply (\ref{veq}) by $x^4$ and integrate from $x=1$:
\begin{equation}
x^4v=\frac4\beta\Bigl[\frac{x^4}{30}-\frac1{5x}+\frac1{6x^2}\Bigr].
\end{equation}
The bracket is zero at $x=1$, since $\frac1{30}-\frac15+\frac16=0$, so there is no further constant. Since $6x-5=1+6s$,
\begin{equation}
{\rm Var}\,T=\frac2{15\beta}\Bigl[1-\frac{1+6s}{(1+s)^6}\Bigr]+O(1/N).
\label{variance}
\end{equation}

For $1\ll s\ll N$ this is $2/(15\beta)$, independent of length, mean free path and channel number. Equation (\ref{veq}) shows why: noise enters at the rate $8/(15\beta x)$ and relaxes at the rate $4/x$. Both fall off in the same way, and their ratio is the variance. For a short wire, expansion gives ${\rm Var}\,T\approx2s^2/\beta$.

As a test of both results, the exact Taylor coefficients at $N=10^{12}$ were compared with those of $t_2$, $t_3$, $g_1$ and $v$ through $s^7$. The largest difference for the three $\beta$ is $1.6\times10^{-9}$.

\subsection{Where the expansion fails}

The expansion assumes fixed $s$ as $N$ grows, and it fails when $s$ becomes comparable with $N$. To see the other regime, suppose the $\lambda_n$ are all large and widely separated. For the smallest, $\lambda_1$, the repulsion terms in (\ref{lambdadrift}) are negligible after division by $\lambda_1$. The mean rate of $\ln\lambda_1$ is then $2c-c=c$, where $-c$ comes from the second derivative of the logarithm. The largest transmission eigenvalue is about $1/\lambda_1$, so
\begin{equation}
\langle\ln T\rangle\simeq-\frac{2s}{\beta N+2-\beta}\qquad(s\gg N).
\end{equation}
The wire is localized, and (\ref{mean}) and (\ref{variance}) no longer apply.

\subsection{Worked example}

Take $N=100$ and $s=10$. Ohm's law without contacts would give $N/s=10$. The leading mean is $100/11=9.0909$, so the contact term is $-0.9091$. For $\beta=1$,
\begin{align}
g_1&=-\frac13\Bigl(\frac{10}{11}\Bigr)^3=-0.2504,\\
\langle T\rangle&=9.0909-0.2504=8.8405,\\
\sqrt v&=\sqrt{0.13333}=0.3651 .
\end{align}
With $2e^2/h=77.48\,\mu{\rm S}$, the mean is about $685\,\mu{\rm S}$ and the rms fluctuation about $28\,\mu{\rm S}$. The neglected terms carry a factor $1/N$, but their coefficients can grow with $s$, so in a long wire the ratio $s/N$, here $0.1$, is the safer guide to their size. The last digits of the four-decimal values serve only to check the arithmetic. At the same $N$ and $s$, $\beta=2$ gives $9.0909$ with rms $0.2582$, and $\beta=4$ gives $9.2161$ with rms $0.1826$. The contact term is more than three times the quantum correction here. The correction is also smaller than the spread between samples, so it must be sought in an average.

\subsection{Growing wires numerically}

For sampling, the matrix composition is preferable to (\ref{drift}), whose denominators vanish at the start. A wave from the left gives the composite reflection $r_s+t_s'(1-r\rho)^{-1}rt_s$, where $r_s$ and $t_s$ are the slice's reflection and transmission from the left. Write $t_s=\sqrt{1-\rho\rho^\dagger}\,U$ with $U$ unitary. Unitarity then requires $r_s=-W\rho^\dagger U$. Isotropy of later slices allows $W$ and $U$ to be dropped, and
\begin{equation}
r_{\rm new}=-\rho^\dagger+\sqrt{1-\rho^\dagger\rho}\;r(1-\rho r)^{-1}\sqrt{1-\rho\rho^\dagger}.
\end{equation}
Start from $r=0$, draw a Gaussian $\rho$ for each slice, and obtain $T=N-{\rm tr}\,rr^\dagger$. For a slice of finite length $\delta$, the mean reflection is set to $\delta/(1+\delta)$, so that its ratio of reflection to transmission is $\delta$.

With $N=10$, $s=2$, 40 slices and 2000 wires, the results are as follows; uncertainties are one standard error, estimated for the variance as if $T$ were Gaussian.
\begin{center}
\begin{tabular}{lcc}
 & sampled & formula\\
$\beta=1$, correction & $-0.095\pm0.008$ & $-0.099$\\
$\beta=1$, variance & $0.121\pm0.004$ & $0.131$\\
$\beta=2$, correction & $-0.0095\pm0.0057$ & $0$\\
$\beta=2$, variance & $0.0645\pm0.0020$ & $0.0655$
\end{tabular}
\end{center}
The $\beta=1$ variance lies 8\% below the formula, or 2.7 standard errors. Most of this is the term of order $1/N$: carried one order further, the hierarchy adds $-0.008$ at $N=10$, $s=2$, which brings the prediction to $0.123$, within one standard error of the sample.

\subsection{Real wires}

A metal wire about 100 nm wide and thick has very roughly $10^5$ channels, so $N=100$ is far too small for it. A doped semiconductor wire of the same cross-section, with one spherical band and $10^{24}$ carriers per cubic metre, has about 76, counted as $k_F^2A/4\pi$ for cross-section $A$ and without surface depletion; in GaAs at this doping, depletion removes about 30 nm at each free surface and leaves of order ten channels. In the isotropic model the length $l$ defined by reflection also fixes the conductance $Nl/L$ of a long wire. In a real wire the channels move along the wire at different speeds, and these are two different lengths. To use the long-wire results, fix $l$ by equating $Nl/L$ with the Drude conductance. This gives $l=\tfrac43l_{\rm tr}$ for a spherical Fermi surface in three dimensions and $l=\tfrac\pi2l_{\rm tr}$ for a circular one in two, with $l_{\rm tr}$ the transport mean free path. The reflection of a thin slice with isotropic impurity scattering would instead give $l_{\rm tr}$ and $\tfrac4\pi l_{\rm tr}$. The contact part is also not exactly $1/N$. For isotropic impurities and specular walls the Boltzmann equation gives about $1.07/N$ in three dimensions and $1.04/N$ in two. At $N=100$, $s=10$ this lowers the classical mean by about $0.05$ and $0.03$; for $N=10^5$ in three dimensions the shift exceeds $1/3$ unless $s$ is above about 140. The baseline $N/(1+s)$ and the short-wire forms therefore belong to the model, and in a real wire the correction is better found by removing it with a magnetic field. The assumption most easily broken is phase coherence over the whole length. Suppose the wire consists of $M$ equal coherent segments, each much longer than $l$, whose resistances add independently. If each has conductance $g$ and small variance $v$, the total resistance has variance $Mv/g^4$. The total conductance is near $g/M$, so its variance is $(g/M)^4Mv/g^4=v/M^3$. Compared with a fully coherent wire, the rms fluctuation falls by $M^{3/2}$ and the mean correction by $M$: for $M=4$, by factors of 8 and 4. The wire of the worked example is too short for the second factor, since its four segments would be only $2.5\,l$ long. If each segment resistance includes a contact part $1/N$, the leading mean also changes, from $N/(1+s)$ to $N/(M+s)$. Thermal averaging over electron energies reduces the fluctuation further. The numerical output below lists the values computed for the model; the estimates of this subsection are not part of it.

\section*{Computed values}
\begin{verbatim}
wave matching vs composition formula, max error: 1.3e-15
test wire T_n: [0.25 0.55 0.85]
beta=1 drift of T_n per unit s, from slices: [-0.33594 -0.39875 -0.21781]
beta=1 max error of drift, diffusion: 1.3e-08, 1.3e-08
beta=2 drift of T_n per unit s, from slices: [-0.42708 -0.43083 -0.04958]
beta=2 max error of drift, diffusion: 1.4e-08, 6.1e-09
beta=4 drift of T_n per unit s, from slices: [-0.5    -0.4565  0.085 ]
beta=4 max error of drift, diffusion: 3.6e-08, 1.7e-09
T form vs DMPK form, max difference: 4.4e-16
finite-N power-sum equations, max error: 1.1e-15
exact series: N = 1e+12, highest power of s = 7
exact series vs closed forms, max coefficient error: 1.6e-09
largest series coefficient of third cumulant: 8.0e-09
largest series coefficient of cov(T, T_2): 2518.476
beta=1 exact s^3 coefficient of order-one mean: -0.333333
beta=1 exact s^2 coefficient of variance: 2.000000
beta=2 exact s^3 coefficient of order-one mean: -0.000000
beta=2 exact s^2 coefficient of variance: 1.000000
beta=4 exact s^3 coefficient of order-one mean: 0.166667
beta=4 exact s^2 coefficient of variance: 0.500000
beta=1 large-s limits: correction -0.333333, variance 0.133333
beta=2 large-s limits: correction 0.000000, variance 0.066667
beta=4 large-s limits: correction 0.166667, variance 0.033333
example wire: N = 100, s = 10; conductances in 2e^2/h
N/s = 10.0000, N/(1+s) = 9.0909, contact term = -0.9091
example t_1 = 0.090909
example t_2 = 0.060629
example t_3 = 0.048508
beta=1 example: correction -0.2504, mean 8.8405, variance 0.13333, rms 0.3651
beta=2 example: correction 0.0000, mean 9.0909, variance 0.06666, rms 0.2582
beta=4 example: correction 0.1252, mean 9.2161, variance 0.03333, rms 0.1826
2e^2/h = 77.4809 microsiemens
beta=1 example mean = 684.97 microsiemens, rms = 28.29 microsiemens
slice-built wires: N = 10, s = 2, slices = 40, samples = 2000, N/(1+s) = 3.3333
beta=1 sampled mean 3.2380, correction -0.0953 +- 0.0078, formula -0.0988
beta=1 sampled variance 0.1206 +- 0.0038, formula 0.1310
beta=2 sampled mean 3.3238, correction -0.0095 +- 0.0057, formula 0.0000
beta=2 sampled variance 0.0645 +- 0.0020, formula 0.0655
\end{verbatim}
